\section{Limits and scaling of circular dichroism from an aligned $p_z$ orbital}

\subsection{Conventions and the dichroic signal}

Light travels along $+x$ with time factor $e^{-i\omega t}$ and polarization $\boldsymbol\epsilon_\pm=(\mathbf e_y\pm i\mathbf e_z)/\sqrt2$. The electron leaves along $\mathbf n=(\sin\theta\cos\varphi,\sin\theta\sin\varphi,\cos\theta)$. The premises are the dipole approximation in length form, a $p_z$ initial orbital and a central potential at the emitter. The final state is
\begin{equation}
\psi_f=4\pi\sum_{lm}i^l e^{-i\delta_l}Y_{lm}^*(\mathbf n)Y_{lm}(\hat{\mathbf r})\,u_l(r),
\end{equation}
with real $u_l$. Let $R_s$ and $R_d$ be the integrals of $r^3u_l$ times the real radial function of the orbital, for $l=0$ and $l=2$. The angular function $(\boldsymbol\epsilon\cdot\hat{\mathbf r})\hat z$ splits into its $l=0$ part $\epsilon_z/3$ and an $l=2$ remainder. Since $(-i)^2=-1$, the amplitude, up to a common constant, is
\begin{equation}
M(\boldsymbol\epsilon)=\tfrac13R_se^{i\delta_s}\epsilon_z-R_de^{i\delta_d}\left[(\boldsymbol\epsilon\cdot\mathbf n)n_z-\tfrac13\epsilon_z\right].
\label{eq:M}
\end{equation}
With $I_\pm=|M_y\pm iM_z|^2/2$ and $\delta=\delta_d-\delta_s$,
\begin{equation}
I_+-I_-=2\,\mathrm{Im}(M_yM_z^*)=-\tfrac13R_sR_d\sin\delta\,\sin2\theta\,\sin\varphi .
\label{eq:D}
\end{equation}
The signal vanishes if either channel is absent. It also vanishes when the emission lies in the $xz$ plane, which contains the light and the orbital axis. More generally, if reflection $y\to-y$ maps the final state to itself and the initial state to plus or minus itself, then $M_y=0$ or $M_z=0$, and the difference is zero.

\subsection{Dimensional analysis}

$R_s$ and $R_d$ have the same dimension, so the asymmetry $A=(I_+-I_-)/(I_++I_-)$ depends on the ratio $\rho=R_d/R_s$, on $\delta$ and on two angles. Define $p=3n_z^2-1$, $q=3n_yn_z$ and $s=\sqrt{p^2+q^2}$. Then
\begin{equation}
A=-\frac{2\rho q\sin\delta}{1-2\rho p\cos\delta+\rho^2s^2}.
\label{eq:A}
\end{equation}
The replacement $(\rho,\delta)\to(-\rho,\delta+\pi)$ leaves $A$ unchanged, so $\rho>0$ is taken in the next three subsections.

\subsection{Channel ratio}

For small and large $\rho$ (the latter with $s\neq0$),
\begin{align}
A&\simeq-2\rho q\sin\delta\,(1+2\rho p\cos\delta),\\
A&\simeq-\frac{2q\sin\delta}{\rho s^2}\left(1+\frac{2p\cos\delta}{\rho s^2}\right).
\label{eq:large}
\end{align}
The denominator of Eq.~(\ref{eq:A}) divided by $\rho$ is smallest at $\rho_*=1/s$. This is the crossover, where
\begin{equation}
A_*=-\frac{q\sin\delta}{s-p\cos\delta}.
\end{equation}
For $p=s\cos\delta$, $q=s\sin\delta$ and $\sin\delta\neq0$ this gives $A_*=-1$: one helicity then yields no emission.

\subsection{Phase difference}

Let $N_0=(1-\rho p)^2+\rho^2q^2\neq0$. For small $\delta$,
\begin{equation}
A\simeq-\frac{2\rho q\,\delta}{N_0}\left[1-\delta^2\left(\frac16+\frac{\rho p}{N_0}\right)\right].
\end{equation}
Near $\delta=\pi$ the same law holds with $\delta\to\pi-\delta$ and $p\to-p$. Between these limits, for $q\neq0$, $|A|$ peaks at
\begin{equation}
\cos\delta_*=\frac{2\rho p}{1+\rho^2s^2}.
\end{equation}

\subsection{Emission angles}

A change of $\varphi$ alters $q=q_m\sin\varphi$, with $q_m=\tfrac32\sin2\theta$, and leaves $p$ fixed. Let $N_p=1-2\rho p\cos\delta+\rho^2p^2\neq0$. For small $\varphi$,
\begin{equation}
A\simeq-\frac{2\rho q_m\varphi\sin\delta}{N_p}\left[1-\varphi^2\left(\frac16+\frac{\rho^2q_m^2}{N_p}\right)\right].
\end{equation}
The crossover is at $|\sin\varphi_*|=\sqrt{N_p}/(\rho|q_m|)$ if this does not exceed 1. There $|A|=|\sin\delta|/\sqrt{N_p}$.

For the polar angle take $\varphi=\pi/2$, where $s^2=1+3\cos^2\theta$. With $\alpha=1+2\rho\cos\delta+\rho^2$, $\beta=1-4\rho\cos\delta+4\rho^2$, both nonzero, and $t=\tan\theta$,
\begin{equation}
A=-\frac{6\rho\sin\delta\;t}{\beta+\alpha t^2}.
\label{eq:theta}
\end{equation}
Near the orbital axis $A\simeq-(6\rho\sin\delta/\beta)\,t\,(1-\alpha t^2/\beta)$. Near the equatorial plane $A\simeq-(6\rho\sin\delta/\alpha t)(1-\beta/\alpha t^2)$. The crossover is $\tan\theta_*=\sqrt{\beta/\alpha}$, whereas the difference in Eq.~(\ref{eq:D}) peaks at $\theta=\pi/4$.

\subsection{Electron wave number}

A model for $\rho$ takes a radial orbital proportional to $re^{-\zeta r}$ and free waves $u_l=j_l(kr)$, while $\delta$ remains an independent parameter. At $\delta_s=\delta_d=0$ the amplitude must be proportional to $\boldsymbol\epsilon\cdot\nabla_{\mathbf k}[k_z/(k^2+\zeta^2)^3]$. Comparison with Eq.~(\ref{eq:M}) gives, with $\kappa=k/\zeta$,
\begin{equation}
\rho=\frac{2\kappa^2}{1-\kappa^2}.
\label{eq:rho}
\end{equation}
At fixed $\delta$ and $\mathbf n$, the limit of small $\kappa$ is
\begin{equation}
A\simeq-4\kappa^2q\sin\delta\,[1+\kappa^2(1+4p\cos\delta)].
\end{equation}
For large $\kappa$, with $N_\infty=1+4p\cos\delta+4s^2\neq0$,
\begin{equation}
A\simeq\frac{4q\sin\delta}{N_\infty}\left[1+\frac{1-4s^2}{N_\infty\kappa^2}\right].
\end{equation}
The two limits have opposite signs because $R_s$ passes through zero at $\kappa=1$. Near this point, with $\mu=1-\kappa^2$ and $s\neq0$,
\begin{equation}
A\simeq-\frac{\mu q\sin\delta}{s^2}\left[1+\mu\left(1+\frac{p\cos\delta}{s^2}\right)\right].
\end{equation}
Below the zero, the crossover $\rho=1/s$ lies at $\kappa^2=1/(1+2s)$.

\subsection{The $\pi$ band of graphite}

Let $z$ be the layer normal. Assume identical $p_z$ emitters, no scattering between sites, no refraction of light or electron at the surface, and the same field amplitude ratio at every site. The amplitude is then a structure factor times $M$. The factor cancels in $A$ wherever it is nonzero, and the layer spacing cancels with it.

Consider the corner $K$ of the surface Brillouin zone, with its $\pi$ state placed at the Fermi level as a premise. The lattice constant is 2.461 \AA\ (300 K, listed by Wikipedia), so $K=4\pi/3a=$ 1.70 \AA$^{-1}$. The (0001) work function is $W=$ 4.7 eV (listed by Tran, 2019). With $E=h\nu-W$, $E_K=\hbar^2K^2/2m$ and $w=E/E_K$, conservation of the parallel wave vector gives
\begin{equation}
\sin\theta_K=w^{-1/2},\qquad \sin2\theta_K=\frac{2\sqrt{w-1}}{w}.
\end{equation}
Emission requires $w>1$. Just above threshold $\sin2\theta_K\simeq2\sqrt{w-1}\,[1-(w-1)]$, and for large $w$ it is $2w^{-1/2}(1-1/2w)$. The crossover $w=2$ lies at $h\nu=$ 26.8 eV.

The table uses an assumed orbital exponent $\zeta=$ 3.0 \AA$^{-1}$ and an assumed phase difference $\delta=$ 1 rad, kept the same at all energies. The light runs along $\Gamma M$ and the corner lies at $\varphi=\pi/2$. The values of $A$ belong to this model.

\begin{center}
\begin{tabular}{cccccc}
\hline
$h\nu$ (eV) & $E$ (eV) & $\theta_K$ (deg) & $\kappa$ & $1/\rho$ & $A$\\
\hline
20 & 15.3 & 58.1 & 0.668 & 0.621 & −0.603\\
30 & 25.3 & 41.3 & 0.859 & 0.178 & −0.172\\
40 & 35.3 & 34.0 & 1.01 & −0.0143 & 0.0109\\
\hline
\end{tabular}
\end{center}

In this geometry $s\ge1$. Because $1/\rho$ decreases with $\kappa$ and stays between the tabulated end values, $|\rho|s>1$ throughout the window: the $d$ channel sets the regime. At 30 eV the leading term of Eq.~(\ref{eq:large}) gives −0.165, and its first correction changes this to −0.173. The $s$ channel vanishes at
\begin{equation}
h\nu_0=W+\frac{\hbar^2\zeta^2}{2m},
\end{equation}
which is 39.0 eV, and $A$ changes sign there.

At 20 eV the phase crossover is $\delta_*=$ 1.66 rad. With $\rho$ and $\delta$ held at their values for this energy, the polar crossover is $\theta_*=$ 50.6 degrees, so $\theta_K$ lies on its equatorial side. The azimuthal crossover at $\theta_K$ is $\varphi_*=$ 32.5 degrees. The neighbouring corner at $\varphi=\pi/6$ therefore has $A=$ −0.721, larger in magnitude than at $\varphi=\pi/2$, although its difference signal per squared structure factor is half as large.